# Relativistic Néel-Order Dynamics and Lorentz Contraction of an Antiferromagnetic Domain Wall: verification in Python

```python
"""
Result under test: in a two-sublattice antiferromagnet the small canting m
follows the staggered order n, which then obeys a relativistic wave equation.
A moving domain wall contracts as width = width0*sqrt(1 - v^2/c^2), with
  c = gyro*BE*d,  width0 = d*sqrt(BE/(2*BK)),  v = gyro*Bs*width/alpha.
BE: exchange field from all neighbours; BK: easy-axis field (axis z);
Bs: staggered field, +z on sublattice 1 and -z on sublattice 2;
alpha: Gilbert damping; d: plane spacing; gyro: gyromagnetic ratio (positive).
The tests use a chain of separate spins in units gyro = BE = d = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq


def wall_theory(gyro, exchange, easy, neel, damping, spacing):
    """Derived formulas for the steadily driven wall."""
    limit = gyro * exchange * spacing
    rest_width = spacing * np.sqrt(exchange / (2 * easy))
    slow_law = gyro * neel * rest_width / damping
    speed = slow_law / np.sqrt(1 + (slow_law / limit) ** 2)
    root = np.sqrt(1 - (speed / limit) ** 2)
    width = rest_width * root
    return {"limit": limit, "rest_width": rest_width, "slow_law": slow_law,
            "speed": speed, "width": width,
            "canting": speed / (2 * gyro * exchange * width),
            "rest_energy": np.sqrt(2 * exchange * easy),
            "energy": np.sqrt(2 * exchange * easy) / root}


def cross(a, b):
    return np.array([a[1] * b[2] - a[2] * b[1],
                     a[2] * b[0] - a[0] * b[2],
                     a[0] * b[1] - a[1] * b[0]])


def signs(count):
    return 1.0 - 2.0 * (np.arange(count) % 2)


def spin_rates(spins, easy, neel, damping, hard=0.0, ring=False):
    """Full Landau-Lifshitz-Gilbert rates of every spin; shape (3, count)."""
    if ring:
        field = -0.5 * (np.roll(spins, 1, axis=1) + np.roll(spins, -1, axis=1))
    else:
        field = np.zeros_like(spins)
        field[:, 1:] -= 0.5 * spins[:, :-1]
        field[:, :-1] -= 0.5 * spins[:, 1:]
    field[2] += easy * spins[2] + neel * signs(spins.shape[1])
    field[1] -= hard * spins[1]
    torque = cross(spins, field)
    return -(torque + damping * cross(spins, torque)) / (1 + damping ** 2)


def transverse_modes(spins, **terms):
    """Eigenvalues of the numerically linearized motion about a z-aligned state."""
    count = spins.shape[1]
    matrix = np.zeros((2 * count, 2 * count))
    step = 1e-5
    for axis in range(2):
        for site in range(count):
            shift = np.zeros_like(spins)
            shift[axis, site] = step
            change = (spin_rates(spins + shift, ring=True, **terms)
                      - spin_rates(spins - shift, ring=True, **terms))
            matrix[:, axis * count + site] = change[:2].ravel() / (2 * step)
    return np.linalg.eigvals(matrix)


def aligned(count, direction=1.0):
    state = np.zeros((3, count))
    state[2] = direction * signs(count)
    return state


def run_wall(easy, neel, damping, count=1000, start=150.0, dt=0.25,
             save_times=(50, 500, 600)):
    """Release a static wall, switch on the staggered field, save snapshots."""
    rest_width = np.sqrt(1 / (2 * easy))
    angle = 2 * np.arctan(np.exp((np.arange(count) - start) / rest_width))
    spins = signs(count) * np.array([np.sin(angle), 0 * angle, np.cos(angle)])
    save_steps = [int(round(t / dt)) for t in save_times]
    saved = []
    for number in range(1, save_steps[-1] + 1):
        k1 = spin_rates(spins, easy, neel, damping)
        k2 = spin_rates(spins + 0.5 * dt * k1, easy, neel, damping)
        k3 = spin_rates(spins + 0.5 * dt * k2, easy, neel, damping)
        k4 = spin_rates(spins + dt * k3, easy, neel, damping)
        spins = spins + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
        spins /= np.sqrt((spins ** 2).sum(axis=0))
        if number in save_steps:
            saved.append(spins.copy())
    return saved


def wall_position(spins):
    count = spins.shape[1]
    return 0.5 * ((signs(count) * spins[2]).sum() + count - 1)


def centred_mean(values):
    """Equal weight to the site's sublattice and to the other sublattice."""
    return 0.5 * values[:, 1:-1] + 0.25 * (values[:, 2:] + values[:, :-2])


def wall_momentum(spins):
    """Minus the integral of (dn/dt).(dn/dx), with dn/dt = 2 n x m.

    Both sublattices are interpolated to the same site; a two-site mean
    would put the slope of n into the canting m.
    """
    staggered = signs(spins.shape[1]) * spins
    order = centred_mean(staggered)
    canting = centred_mean(spins)
    slope = 0.5 * (staggered[:, 2:] - staggered[:, :-2])
    return -(2 * cross(order, canting) * slope).sum()


def near(measured, expected, tolerance):
    return abs(measured - expected) <= tolerance * abs(expected)


# ---------- spin-by-spin tests ----------
easy, damping = 0.00125, 0.01
print("SPIN-CHAIN TESTS (units: gyro = BE = d = 1)")
print(f"BK/BE = {easy:.5f}, damping = {damping:.3f}, "
      f"rest width = {np.sqrt(1 / (2 * easy)):.1f} spacings")

# Lattice terms give corrections of order (d/width)^2/(1-v^2/c^2),
# which is below 3 percent for the fastest wall tested.
tolerance = 0.04
for neel in (0.00025, 0.0005, 0.00075):
    theory = wall_theory(1, 1, easy, neel, damping, 1)
    early, before, final = run_wall(easy, neel, damping)
    speed = (wall_position(final) - wall_position(before)) / 100
    width = 0.5 * (1 - final[2] ** 2).sum()
    contraction = np.sqrt(1 - speed ** 2)
    canting = centred_mean(final)[1].max()
    energy = (0.5 * (1 + (final[:, 1:] * final[:, :-1]).sum(axis=0)).sum()
              + 0.5 * easy * (1 - final[2] ** 2).sum())
    sites = np.arange(final.shape[1])
    profile = -np.tanh((sites - wall_position(final)) / theory["width"])
    misfit = np.abs(signs(len(sites)) * final[2] - profile).max()
    momentum = wall_momentum(early)
    momentum_theory = 2 * neel / damping * (1 - np.exp(-2 * damping * 50))
    print(f"Bs/BK = {neel / easy:.1f}: v/c chain {speed:.4f}, "
          f"theory {theory['speed']:.4f}")
    print(f"  width/rest width: chain {width / theory['rest_width']:.4f}, "
          f"sqrt(1-v^2/c^2) from chain speed {contraction:.4f}")
    print(f"  peak canting: chain {canting:.5f}, theory {theory['canting']:.5f};"
          f" profile misfit {misfit:.4f}")
    print(f"  energy/rest energy: chain {energy / theory['rest_energy']:.4f}, "
          f"theory {theory['energy'] / theory['rest_energy']:.4f}")
    print(f"  momentum at time 1/Gamma: chain {momentum:.5f}, "
          f"theory {momentum_theory:.5f}")
    assert near(speed, theory["speed"], tolerance)
    assert near(width, theory["width"], tolerance)
    assert near(width / theory["rest_width"], contraction, tolerance)
    assert near(canting, theory["canting"], tolerance)
    assert near(energy, theory["energy"], tolerance)
    assert near(momentum, momentum_theory, tolerance)
    assert misfit < 0.03

# Spin-wave spectrum: two modes at k = 0, then four at the first nonzero k.
ring_size = 40
wave_number = 2 * np.pi / ring_size
eigen = transverse_modes(aligned(ring_size), easy=easy, neel=0.0, damping=0.0)
frequencies = np.sort(eigen.imag[eigen.imag > 0])
gap_theory = np.sqrt(2 * easy)
wave_theory = np.sqrt(2 * easy + wave_number ** 2)
print(f"spin-wave gap: chain {frequencies[0]:.5f}, theory {gap_theory:.5f}")
print(f"spin wave at k = {wave_number:.4f}: chain {frequencies[2]:.5f}, "
      f"theory {wave_theory:.5f}")
assert near(frequencies[0], gap_theory, 0.005)
assert near(frequencies[2], wave_theory, 0.01)

# The domain opposed to the staggered field loses stability at Bs = BK.
growth = {}
for ratio in (0.9, 1.1):
    eigen = transverse_modes(aligned(2, -1.0), easy=easy, neel=ratio * easy,
                             damping=damping)
    growth[ratio] = eigen.real.max()
growth_theory = -damping + np.sqrt(damping ** 2 + 2 * easy * 0.1)
print(f"opposed domain growth rate: Bs/BK = 0.9: {growth[0.9]:.5f}; "
      f"1.1: {growth[1.1]:.5f} (theory {growth_theory:.5f})")
assert growth[0.9] < 0
assert near(growth[1.1], growth_theory, 0.01)

# A hard axis along the canting replaces 2*BE by 2*BE + Bhard in the inertia.
hard_test = 0.2
eigen = transverse_modes(aligned(2), easy=easy, neel=0.0, damping=0.0,
                         hard=hard_test)
soft_mode = eigen.imag[eigen.imag > 0].min()
hard_theory = np.sqrt(easy * (2 + hard_test))
print(f"gap with hard-axis field 0.2 BE: chain {soft_mode:.5f}, "
      f"theory {hard_theory:.5f}")
assert near(soft_mode, hard_theory, 0.005)

# ---------- worked example, rough values in the regime of Mn2Au ----------
gyro = const.physical_constants["electron gyromag. ratio"][0]
bohr_magneton = const.physical_constants["Bohr magneton"][0]
exchange_T, easy_T, alpha, spacing_m = 1000.0, 0.05, 0.002, 0.17e-9
moment = 4 * bohr_magneton
neel_main = 0.020
main = wall_theory(gyro, exchange_T, easy_T, neel_main, alpha, spacing_m)
relaxation = 2 * alpha * gyro * exchange_T
gap_hz = gyro * np.sqrt(2 * exchange_T * easy_T) / (2 * np.pi)
print("EXAMPLE (rough inputs, regime of Mn2Au)")
print(f"BE = {exchange_T:.0f} T, BK = {easy_T * 1e3:.0f} mT, "
      f"d = {spacing_m * 1e9:.2f} nm, damping = {alpha:.3f}, "
      f"moment = {moment / bohr_magneton:.0f} Bohr magnetons")
print(f"gyromagnetic ratio = {gyro:.4e} rad/(s T)")
print(f"limiting speed c = {main['limit'] / 1e3:.2f} km/s")
print(f"rest width = {main['rest_width'] * 1e9:.2f} nm")
print(f"spin-wave gap frequency = {gap_hz / 1e9:.1f} GHz")
print(f"momentum relaxation time 1/Gamma = {1e12 / relaxation:.2f} ps")
print(f"rest energy per atomic chain = "
      f"{moment * main['rest_energy'] / const.e * 1e3:.3f} meV")
print(f"upper bound on u/c from Bs < BK: "
      f"{np.sqrt(easy_T / (2 * exchange_T)) / alpha:.2f}")
for neel_T in (0.005, 0.010, 0.020, 0.040):
    row = wall_theory(gyro, exchange_T, easy_T, neel_T, alpha, spacing_m)
    print(f"Bs = {neel_T * 1e3:.0f} mT: u = {row['slow_law'] / 1e3:.2f} km/s, "
          f"v = {row['speed'] / 1e3:.2f} km/s, v/c = "
          f"{row['speed'] / row['limit']:.3f}")
    print(f"  width = {row['width'] * 1e9:.2f} nm, peak canting = "
          f"{row['canting']:.5f}, energy = "
          f"{moment * row['energy'] / const.e * 1e3:.3f} meV per chain")

# ---------- size of neglected effects ----------
temperature = 300.0
neel_temperature = moment * exchange_T / (3 * const.k)


def langevin(y):
    return 1 / np.tanh(y) - 1 / y


ordered = brentq(lambda s: s - langevin(3 * s * neel_temperature / temperature),
                 0.3, 1.0)
argument = 3 * ordered * neel_temperature / temperature
anisotropy_factor = 1 - 3 * langevin(argument) / argument
print("NEGLECTED EFFECTS (wall at Bs = 20 mT where a wall is meant)")
print(f"classical mean-field ordering temperature = {neel_temperature:.0f} K")
print(f"ordered fraction at {temperature:.0f} K = {ordered:.3f} "
      f"(c scales by this), anisotropy energy factor = {anisotropy_factor:.3f}")
print(f"rest-width factor at {temperature:.0f} K = "
      f"{ordered / np.sqrt(anisotropy_factor):.3f}")
lattice_size = ((spacing_m / main["width"]) ** 2
                / (1 - (main["speed"] / main["limit"]) ** 2))
print(f"lattice correction (d/width)^2/(1-v^2/c^2) = {lattice_size:.1e}")
hard_T = 5.0
print(f"hard-axis field {hard_T:.0f} T (rough) raises c by "
      f"{100 * (np.sqrt(1 + hard_T / (2 * exchange_T)) - 1):.3f} percent")
field_per_current = 2e-3 / 1e11      # T per (A/m^2), rough
resistivity, heat_capacity = 2e-7, 3e6   # ohm m and J/(m^3 K), rough
current = neel_main / field_per_current
heating = resistivity * current ** 2 / heat_capacity
transit = 1e-6 / main["speed"]
print(f"rough transport inputs: {field_per_current * 1e14:.1f} mT per 1e7 A/cm2, "
      f"{resistivity * 1e8:.0f} uohm cm, {heat_capacity / 1e6:.0f} J/(cm3 K)")
print(f"current density = {current / 1e4:.1e} A/cm2, heating without "
      f"cooling = {heating / 1e9:.1f} K/ns")
print(f"time to cross 1 um = {transit * 1e12:.1f} ps, "
      f"temperature rise = {heating * transit:.2f} K")
print("ALL CHECKS PASSED")
```

Running it gives:

```
SPIN-CHAIN TESTS (units: gyro = BE = d = 1)
BK/BE = 0.00125, damping = 0.010, rest width = 20.0 spacings
Bs/BK = 0.2: v/c chain 0.4470, theory 0.4472
  width/rest width: chain 0.8939, sqrt(1-v^2/c^2) from chain speed 0.8946
  peak canting: chain 0.01252, theory 0.01250; profile misfit 0.0004
  energy/rest energy: chain 1.1180, theory 1.1180
  momentum at time 1/Gamma: chain 0.03157, theory 0.03161
Bs/BK = 0.4: v/c chain 0.7062, theory 0.7071
  width/rest width: chain 0.7062, sqrt(1-v^2/c^2) from chain speed 0.7081
  peak canting: chain 0.02508, theory 0.02500; profile misfit 0.0013
  energy/rest energy: chain 1.4144, theory 1.4142
  momentum at time 1/Gamma: chain 0.06312, theory 0.06321
Bs/BK = 0.6: v/c chain 0.8299, theory 0.8321
  width/rest width: chain 0.5533, sqrt(1-v^2/c^2) from chain speed 0.5579
  peak canting: chain 0.03788, theory 0.03750; profile misfit 0.0038
  energy/rest energy: chain 1.8039, theory 1.8028
  momentum at time 1/Gamma: chain 0.09463, theory 0.09482
spin-wave gap: chain 0.05002, theory 0.05000
spin wave at k = 0.1571: chain 0.16424, theory 0.16485
opposed domain growth rate: Bs/BK = 0.9: -0.01000; 1.1: 0.00871 (theory 0.00871)
gap with hard-axis field 0.2 BE: chain 0.05246, theory 0.05244
EXAMPLE (rough inputs, regime of Mn2Au)
BE = 1000 T, BK = 50 mT, d = 0.17 nm, damping = 0.002, moment = 4 Bohr magnetons
gyromagnetic ratio = 1.7609e+11 rad/(s T)
limiting speed c = 29.93 km/s
rest width = 17.00 nm
spin-wave gap frequency = 280.2 GHz
momentum relaxation time 1/Gamma = 1.42 ps
rest energy per atomic chain = 2.315 meV
upper bound on u/c from Bs < BK: 2.50
Bs = 5 mT: u = 7.48 km/s, v = 7.26 km/s, v/c = 0.243
  width = 16.49 nm, peak canting = 0.00125, energy = 2.387 meV per chain
Bs = 10 mT: u = 14.97 km/s, v = 13.39 km/s, v/c = 0.447
  width = 15.21 nm, peak canting = 0.00250, energy = 2.589 meV per chain
Bs = 20 mT: u = 29.93 km/s, v = 21.17 km/s, v/c = 0.707
  width = 12.02 nm, peak canting = 0.00500, energy = 3.274 meV per chain
Bs = 40 mT: u = 59.87 km/s, v = 26.77 km/s, v/c = 0.894
  width = 7.60 nm, peak canting = 0.01000, energy = 5.177 meV per chain
NEGLECTED EFFECTS (wall at Bs = 20 mT where a wall is meant)
classical mean-field ordering temperature = 896 K
ordered fraction at 300 K = 0.872 (c scales by this), anisotropy energy factor = 0.665
rest-width factor at 300 K = 1.069
lattice correction (d/width)^2/(1-v^2/c^2) = 4.0e-04
hard-axis field 5 T (rough) raises c by 0.125 percent
rough transport inputs: 2.0 mT per 1e7 A/cm2, 20 uohm cm, 3 J/(cm3 K)
current density = 1.0e+08 A/cm2, heating without cooling = 66.7 K/ns
time to cross 1 um = 47.2 ps, temperature rise = 3.15 K
ALL CHECKS PASSED
```
